\section*{Which density sets the Debye length in compensated silicon, and can one function show it?}

\textbf{Question.} The substrate of my ideal MOS capacitor is compensated p-type silicon at 300 K, with acceptor density $N_A =$ 1.1 × 10¹⁶ cm$^{-3}$ and donor density $N_D =$ 10¹⁶ cm$^{-3}$. Near flat band the potential should decay as $\psi_s e^{-x/L}$. Does $L$ contain $N_A$, $N_A+N_D$ or $N_A-N_D$? And is there a model small enough to solve by hand in which the exponential, its length and the correction $-y_s/6$ to the surface charge all come out, with no differential equation to solve?

\bigskip

\textbf{Answer.} The length contains the density of mobile carriers, $n_0+p_0$, which for your substrate is practically $N_A-N_D$. One basis function with one free parameter, its range, is enough to show this. Minimising a functional over that range gives the linear result exactly, and also the first correction to the charge.

\subsection*{Premises and conventions}

The coordinate $x$ runs from the surface at $x=0$ into a thick, uniformly doped semiconductor in equilibrium. The potential $\psi(x)$ is zero in the neutral bulk, and $\psi_s=\psi(0)$. The dopants are fully ionised, the carriers follow Boltzmann statistics, and $\varepsilon$ is the constant permittivity of the semiconductor. With $\phi_t=kT/q$ and $y=\psi/\phi_t$,
\begin{equation}
p=p_0e^{-y},\qquad n=n_0e^{y},\qquad p_0n_0=n_i^2,\qquad p_0-n_0=N_A-N_D .
\end{equation}
The last relation is bulk neutrality. Together the last two give
\begin{equation}
n_0+p_0=\sqrt{(N_A-N_D)^2+4n_i^2}.
\end{equation}

The ionised dopants contribute the charge density $q(N_D-N_A)$, which does not depend on $\psi$. Neutrality lets us eliminate it:
\begin{equation}
\rho=q\left[p_0(e^{-y}-1)-n_0(e^{y}-1)\right]
\simeq -q(n_0+p_0)\,y\quad\text{for } |y|\ll1 .
\end{equation}
Acceptors and donors therefore enter the screening through the carrier densities they leave behind. Both carrier types add: a positive potential removes holes and attracts electrons, and each change makes $\rho$ more negative.

Now define
\begin{equation}
L=\sqrt{\frac{\varepsilon kT}{q^2(n_0+p_0)}},\qquad
\xi=\frac{x}{L},\qquad g=\frac{p_0-n_0}{p_0+n_0}.
\end{equation}
At this point $L$ is merely a unit of length. That it is also the decay length has to come out of the model. Poisson's equation $\varepsilon\psi''=-\rho$ becomes
\begin{equation}
\frac{d^2y}{d\xi^2}=w'(y),\qquad w(y)=\cosh y-1-g(\sinh y-y),
\end{equation}
and this is the condition for the functional
\begin{equation}
\Phi[y]=\int_0^\infty\left[\frac12\left(\frac{dy}{d\xi}\right)^2+w(y)\right]d\xi
\end{equation}
to be stationary with $y(0)=y_s=\psi_s/\phi_t$ and $y(\infty)=0$ held fixed.

\subsection*{The model: one function}

Let the potential have a single shape with an adjustable range $\lambda L$:
\begin{equation}
y(\xi)=y_s\,e^{-\xi/\lambda}.
\end{equation}
For $|y_s|\ll1$ keep the leading term $w=y^2/2$. Both integrals are elementary:
\begin{equation}
\Phi(\lambda)=\frac{y_s^2}{4}\left(\frac1\lambda+\lambda\right).
\end{equation}
The first term is the cost of a steep field and favours a long range. The second is the cost of disturbing the carriers and favours a short one. Setting the derivative to zero gives $1/\lambda^2=1$, so
\begin{equation}
\lambda=1,\qquad \Phi=\frac{y_s^2}{2},\qquad \psi(x)=\psi_s e^{-x/L}.
\end{equation}

Could a different shape do better? Completing the square for an arbitrary profile with the same end values gives
\begin{equation}
\int_0^\infty\frac12\left(y'^2+y^2\right)d\xi
=\frac{y_s^2}{2}+\frac12\int_0^\infty(y'+y)^2\,d\xi .
\end{equation}
The last integral vanishes if and only if $y'=-y$, which is the exponential with $\lambda=1$. The one-function model thus contains the exact solution of the linear problem.

\subsection*{The surface charge}

Let $Q_s$ be the semiconductor charge per unit area. Integrating Poisson's equation over depth gives $Q_s=\varepsilon\psi'(0)$. For the true profile, a change of $y_s$ changes the minimum of $\Phi$ by the boundary term $-y'(0)\,\delta y_s$, so
\begin{equation}
Q_s=-\frac{\varepsilon\phi_t}{L}\,\frac{d\Phi_{\min}}{dy_s}.
\end{equation}
I use this relation as the definition of the charge in the one-function model too. With $\Phi_{\min}=y_s^2/2$ it gives
\begin{equation}
Q_s=-\frac{\varepsilon\psi_s}{L},
\end{equation}
and hence a semiconductor capacitance per unit area $-dQ_s/d\psi_s=\varepsilon/L$ at flat band.

\subsection*{The same function beyond linear order}

Now put the complete $w$ into the functional. Substituting $t=e^{-\xi/\lambda}$,
\begin{equation}
\Phi(\lambda)=\frac{y_s^2}{4\lambda}+\lambda G,\qquad
G(y_s)=\int_0^1\frac{w(y_st)}{t}\,dt ,
\end{equation}
with its minimum at
\begin{equation}
\lambda=\frac{|y_s|}{2\sqrt G},\qquad \Phi_{\min}=|y_s|\sqrt G .
\end{equation}
From $w=y^2/2-gy^3/6+y^4/24-\dots$ follows
\begin{equation}
G=\frac{y_s^2}{4}\left(1-\frac{2g}{9}y_s+\frac{y_s^2}{24}-\dots\right),
\end{equation}
so that $\lambda=1+gy_s/9+\dots$ and
\begin{equation}
\Phi_{\min}=\frac{y_s^2}{2}\left[1-\frac{g}{9}y_s+\left(\frac1{48}-\frac{g^2}{162}\right)y_s^2+\dots\right].
\end{equation}
Differentiating,
\begin{equation}
Q_s^{\text{model}}=-\frac{\varepsilon\psi_s}{L}\left[1-\frac g6y_s+\left(\frac1{24}-\frac{g^2}{81}\right)y_s^2+\dots\right].
\end{equation}

There is a trap here. Reading the charge from the slope of the trial function, $-\varepsilon\psi_s/(\lambda L)$, would give the first-order coefficient $-g/9$. The derivative of the minimum gives $-g/6$, and the next section shows that this is the correct one.

\subsection*{Comparison with the general statement}

The full equation has a first integral. Multiply $y''=w'(y)$ by $y'$ and integrate from the bulk, where $y$ and $y'$ vanish:
\begin{equation}
\frac12y'^2=w(y).
\end{equation}
Since $w>0$ for $y\neq0$, the slope cannot change sign on the way to the bulk. Hence $y'(0)=-\operatorname{sgn}(y_s)\sqrt{2w(y_s)}$ and
\begin{equation}
Q_s=-\operatorname{sgn}(y_s)\frac{\varepsilon\phi_t}{L}\sqrt{2w(y_s)}
=-\frac{\varepsilon\psi_s}{L}\left[1-\frac g6y_s+\left(\frac1{24}-\frac{g^2}{72}\right)y_s^2+\dots\right].
\end{equation}
Model and full equation agree in the linear term and in the first correction. They part at the next order, where the bracket of the model is larger by $(1/72-1/81)\,g^2y_s^2$.

Two further forms follow: the first is a rewriting of $L$, the second the extrinsic p-type limit. With $u_B=\ln(p_0/n_i)$ one has $n_0+p_0=2n_i\cosh u_B$, so
\begin{equation}
L=\frac{L_{Di}}{\sqrt{\cosh u_B}},\qquad L_{Di}=\sqrt{\frac{\varepsilon kT}{2q^2n_i}} .
\end{equation}
For extrinsic p-type material, $n_0\ll p_0$, we have $g\to1$ and $L\to L_D=\sqrt{\varepsilon kT/(q^2p_0)}$, which gives
\begin{equation}
Q_s=-\frac{\varepsilon\psi_s}{L_D}\left(1-\frac{y_s}{6}+\dots\right).
\end{equation}

\subsection*{Numbers for your substrate}

I take the static dielectric constant 11.7 (compiled value, Ioffe Institute, 300 K) and an assumed intrinsic density $n_i=$ 10¹⁰ cm$^{-3}$. The numbers below belong to this model. The bulk densities are $p_0=$ 1.00 × 10¹⁵ cm$^{-3}$ and $n_0=$ 1.00 × 10⁵ cm$^{-3}$, so $g$ equals 1 to the digits shown below. The thermal voltage is 25.9 mV. The candidates in your question give these lengths:

\begin{center}
\begin{tabular}{lr}
Density in the formula for $L$ & Length (nm)\\
\hline
$n_0+p_0$ (correct) & 129\\
$N_A$ & 39.0\\
$N_A+N_D$ & 28.2
\end{tabular}
\end{center}

Counting all the dopants makes the length too short by the factor $\sqrt{(N_A+N_D)/(n_0+p_0)}=$ 4.58. The intrinsic route leads to the same correct value: $L_{Di}=$ 0.0289 mm and $u_B=$ 11.5 give $L=$ 129 nm.

Now let the surface potential be $\pm$5 mV, so that $|y_s|=$ 0.193. The linear charge has the magnitude of 2.50 × 10⁹ elementary charges per cm$^2$. The next table gives the bracket that multiplies $-\varepsilon\psi_s/L$:

\begin{center}
\begin{tabular}{lrr}
 & $\psi_s>0$ & $\psi_s<0$\\
\hline
Fitted range $\lambda$ & 1.02140 & 0.97842\\
Linear result & 1 & 1\\
$1-gy_s/6$ & 0.96777 & 1.03223\\
One function, full $w$ & 0.96883 & 1.03336\\
Full equation & 0.96878 & 1.03330
\end{tabular}
\end{center}

The sign of the correction has a simple reading. For $\psi_s>0$ holes are depleted, fewer carriers are left to screen, the fitted range grows and the charge falls below the linear value. For $\psi_s<0$ holes accumulate, the range shrinks and the magnitude of the charge exceeds the linear value.

So use $n_0+p_0$, here practically $N_A-N_D$. For $|\psi_s|\ll\phi_t$ and under the premises above, the single exponential of range $L$ is the solution of the linearised problem. With the complete $w$ in the functional, the derivative of the one-function minimum supplies the $-y_s/6$ as well.